Chebyshev transmission through N barrier sites and the lattice decay constant

A thin barrier between two metallic electrodes can be modelled by an infinite chain with one orbital per site and site spacing a. Sites 1 to N form the barrier; they have site energy ε_b, and neighbouring barrier sites are joined by the hopping element −t_b. All other sites belong to the leads, with site energy ε₀ and hopping −t. The two bonds that join the barrier to the leads have hopping −t_c. All three of t, t_b and t_c are positive. The electrons are independent and keep their phase coherence, so each energy E can be treated separately. For amplitudes ψ_n the Schrödinger equation at an interior site of a lead reads

(E − ε₀)ψ_n + tψ_{n+1} + tψ_{n−1} = 0,

and the other sites obey the same equation with their own energies and hoppings.

**(a) An electron arrives from the left with an energy inside the lead band. Eliminate both leads, and express the transmission probability through an N × N matrix.**

In a lead, ψ_n = e^{iφn} solves the site equation if

E = ε₀ − 2t cos φ, with φ = ka.

We take 0 < φ < π. The direction of travel follows from the flux. From iħ dψ_n/dt = (Hψ)_n one has d|ψ_n|²/dt = (2/ħ) Im(ψ_n* (Hψ)_n). The site energy is real and drops out, which leaves the current into the site minus the current out of it, where the current from n to n+1 is

J = (2t/ħ) Im(ψ_n* ψ_{n+1}).

For e^{iφn} this equals (2t/ħ) sin φ > 0, so the wave moves to the right. The scattering state is therefore

ψ_n = e^{iφn} + r e^{−iφn} for n ≤ 0,
ψ_n = τ e^{iφ(n−N−1)} for n ≥ N+1.

On the left, the cross terms in ψ_n* ψ_{n+1} are complex conjugates of each other and carry no current. Current conservation then gives 1 − |r|² = |τ|². The two leads are alike, so the transmission is T = |τ|² with no ratio of velocities.

At site N+1 the equation is (E − ε₀)τ + tτe^{iφ} + t_cψ_N = 0. Inserting E − ε₀ = −t(e^{iφ} + e^{−iφ}) leaves −te^{−iφ}τ + t_cψ_N = 0, or

τ = (t_c/t) e^{iφ} ψ_N.

At site 0 the equation is (E − ε₀)(1 + r) + t(e^{−iφ} + re^{iφ}) + t_cψ₁ = 0. The same substitution leaves −te^{iφ} − te^{−iφ}r + t_cψ₁ = 0, so that r = −e^{2iφ} + (t_c/t)e^{iφ}ψ₁. Since 1 − e^{2iφ} = −2i sin φ e^{iφ},

ψ₀ = 1 + r = −2i sin φ e^{iφ} + (t_c/t)e^{iφ}ψ₁.

Now put these values into the equations of the two end sites of the barrier. With

Σ = −(t_c²/t) e^{iφ}

they become, for N ≥ 2,

(E − ε_b − Σ)ψ₁ + t_bψ₂ = 2i t_c sin φ e^{iφ},
(E − ε_b − Σ)ψ_N + t_bψ_{N−1} = 0.

For N = 1 both terms −Σ fall on the same site. Each lead thus acts as a complex shift Σ of the end-site energy. Its imaginary part is negative, because amplitude can escape into the lead.

Let A be the matrix of these equations: E − ε_b on the diagonal, t_b beside it, and −Σ added at each end. Then ψ_N = (A⁻¹)_{N1} · 2i t_c sin φ e^{iφ}. Inserting this in τ and taking the squared modulus gives

T = Γ² |(A⁻¹)_{N1}|², Γ = 2(t_c²/t) sin φ.

**(b) Evaluate the matrix element with Chebyshev polynomials.**

Let D_n be the determinant of the isolated n-site matrix, without Σ. Expansion along its last row gives

D_n = (E − ε_b)D_{n−1} − t_b² D_{n−2}, D₀ = 1, D₁ = E − ε_b.

Define x = (E − ε_b)/(2t_b) and write D_n = t_bⁿ U_n. Division by t_bⁿ yields

U_n = 2xU_{n−1} − U_{n−2}, U₀ = 1, U₁ = 2x.

This is the recursion of the Chebyshev polynomials of the second kind, U_n(x). It also holds for n = 1 if U_{−1} = 0.

The determinant of A is linear in each of its two corner shifts. One shift removes an end site from the remaining determinant, and both shifts remove both end sites:

det A = D_N − 2ΣD_{N−1} + Σ²D_{N−2}.

For N = 1 the last term is absent, in agreement with U_{−1} = 0.

The element (A⁻¹)_{N1} is a cofactor divided by det A. Deleting row 1 and column N leaves a triangular matrix with N−1 entries t_b on its diagonal. The cofactor is therefore (−1)^{N+1} t_b^{N−1}, and its sign does not affect T.

With γ = t_c²/(t t_b), we have Σ = −γt_b e^{iφ} and Γ = 2γt_b sin φ. All powers of t_b cancel:

T = 4γ² sin²φ / |U_N + 2γe^{iφ}U_{N−1} + γ²e^{2iφ}U_{N−2}|².

The argument x is understood in every U_n.

**(c) Bring the denominator to a form that shows T ≤ 1.**

Consider W_n = U_{n−1}² − U_nU_{n−2}. Replacing U_n by its recursion gives

W_n = U_{n−1}(U_{n−1} − 2xU_{n−2}) + U_{n−2}².

For n ≥ 2 the bracket equals −U_{n−3}, so W_n = U_{n−2}² − U_{n−1}U_{n−3} = W_{n−1}. Since W₁ = U₀² − U₁U_{−1} = 1, every W_n with n ≥ 1 equals 1.

Write p = U_N, u = U_{N−1}, w = U_{N−2}, which are real. The squared modulus in (b) is

p² + 4γ²u² + γ⁴w² + 4γ cos φ pu + 4γ³ cos φ uw + 2γ² cos 2φ pw.

Compare it with the square of the real quantity

F_N = p + 2γ cos φ u + γ²w,

which is

F_N² = p² + 4γ² cos²φ u² + γ⁴w² + 4γ cos φ pu + 4γ³ cos φ uw + 2γ²pw.

The difference of the two is 4γ² sin²φ u² + 2γ²(cos 2φ − 1)pw. Because cos 2φ − 1 = −2 sin²φ, it equals 4γ² sin²φ (u² − pw) = 4γ² sin²φ. Hence

T = 4γ² sin²φ / (4γ² sin²φ + F_N²),
F_N = U_N(x) + 2γ cos φ U_{N−1}(x) + γ²U_{N−2}(x).

This holds for every N ≥ 1 and every real x, as long as E lies in the open lead band. Transmission is perfect where F_N = 0.

**(d) Let all hoppings be equal, and find the perfect transmissions inside the barrier band.**

Now γ = 1. The recursion gives U_N + U_{N−2} = 2xU_{N−1}, so F_N = 2(x + cos φ)U_{N−1}. With V = ε_b − ε₀,

x + cos φ = (E − ε_b)/(2t) + (ε₀ − E)/(2t) = −V/(2t),

and therefore

T = 1 / {1 + [V/(2t sin φ)]² U_{N−1}²(x)}.

For N = 1, U₀ = 1 and this is the transmission past a single displaced site energy.

Inside the barrier band set x = cos θ with 0 < θ < π. Then U_n = sin((n+1)θ)/sin θ: this has the right values at n = −1 and n = 0, and it obeys the recursion because sin((n+1)θ) + sin((n−1)θ) = 2 cos θ sin nθ. For V ≠ 0, T = 1 requires sin Nθ = 0, so

x = cos(mπ/N), m = 1, …, N−1,

provided that this energy also lies in the lead band. The phase gained over N spacings is then a whole multiple of π. There is no exponential law here: as N grows at fixed θ, U_{N−1} oscillates within ±1/sin θ.

**(e) Let E lie outside the barrier band. Find the decay constant and the prefactor for long barriers.**

The barrier band covers |x| ≤ 1. Outside it let s be the sign of x and define κ > 0 by

cosh κa = |x| = |E − ε_b|/(2t_b).

With q = κa, the solution of the recursion is

U_n = sⁿ sinh((n+1)q)/sinh q.

It has the right values at n = −1 and n = 0, and sinh((n+1)q) + sinh((n−1)q) = 2 cosh q sinh nq reproduces the recursion. Above the band s = 1, and the alternating cofactor of (b) makes (A⁻¹)_{N1} change sign with each site added to a long barrier; below the band s = −1, and the factor s^N in det A cancels this alternation.

Insert this in F_N and separate growing from falling exponentials:

F_N = s^N (B e^{Nq} − B′ e^{−Nq})/(2 sinh q),
B = e^{q} + 2γs cos φ + γ²e^{−q},
B′ = e^{−q} + 2γs cos φ + γ²e^{q}.

An exponential law needs B ≠ 0. Since

B = e^{−q} |e^{q} + γs e^{iφ}|²,

B could vanish only if e^{iφ} were real, which 0 < φ < π excludes. Dividing numerator and denominator of T by B²e^{2Nq}/(4 sinh²q) gives, without approximation,

T = P e^{−2Nq} / {[1 − (B′/B)e^{−2Nq}]² + P e^{−2Nq}},
P = 16γ² sin²φ sinh²q / B².

For N → ∞ at fixed energy the denominator tends to 1, and

T → P e^{−2κNa}, κ = (1/a) arcosh(|E − ε_b|/(2t_b)).

The amplitude decays with κ and the transmission with 2κ. The decay constant contains only E, ε_b, t_b and a; the leads and end bonds enter P. The leading relative correction to the asymptotic law is (2B′/B − P)e^{−2Nq}, so a fit of ln T to short barriers does not give 2κ precisely.

P is not itself a probability and can exceed 1. If γ = e^{q}, for instance, then B = 2γ(1 + s cos φ) and P = 4 sinh²q (1 − s cos φ)/(1 + s cos φ), which is large when s cos φ is near −1. The full expression still keeps T ≤ 1, so the exponential law cannot hold until P e^{−2Nq} has fallen below 1.

**(f) What happens at the barrier band edge, and when does the decay constant of the lattice approach the continuum one?**

At x = s = ±1 the recursion gives U_n = sⁿ(n+1). Then

F_N = s^N [N(1 + 2γs cos φ + γ²) + 1 − γ²].

The factor of N equals |1 + γs e^{iφ}|² and is positive. For large N,

T → 4γ² sin²φ / (N² |1 + γs e^{iφ}|⁴).

The decay is a power law. Slightly outside the band, exponential decay appears once P e^{−2Nκa} and (B′/B)e^{−2Nκa} are both well below 1. Unless B is unusually small, this means 2Nκa well above 1.

Let δ be the distance from E to the nearest barrier band edge, so |x| = 1 + δ/(2t_b). Since cosh q − 1 = 2 sinh²(q/2),

κa = 2 arsinh √(δ/(4t_b)).

Near the lower edge the barrier band is parabolic, with mass m fixed by t_b = ħ²/(2ma²). For δ ≪ 4t_b, arsinh y ≈ y gives κa ≈ √(δ/t_b), or

κ ≈ √(2mδ)/ħ.

Because arsinh y < y for y > 0, the lattice value lies below the continuum value at the same m and δ.

The equal-hopping result has the matching limit. Hold the thickness d = Na fixed and let a → 0 with t = ħ²/(2ma²). The kinetic energy in the lead is K = 2t(1 − cos φ) → tk²a². For K < V, δ = V − K → tκ²a². With sin φ → ka and U_{N−1}² → sinh²κd/(κa)²,

[V/(2t sin φ)]² U_{N−1}² → V² sinh²κd/(4t²k²a²κ²a²) = V² sinh²κd/[4K(V − K)].

This gives the continuum rectangular barrier,

T = 1/{1 + V² sinh²κd/[4K(V − K)]}.

**(g) Apply the result to a 4 nm silicon layer between two nickel-silicide electrodes.**

Take N = 16 and a = 0.25 nm. The barrier of 0.65 eV above the Fermi level and the light silicon mass of 0.19 electron masses are rough typical values. The lead hopping t = 1.5 eV and end-bond hopping t_c = 2.0 eV are round model choices, so the prefactor is illustrative. Put E = ε₀ = 0 at the Fermi level; then cos φ = 0 and sin φ = 1.

The mass gives t_b = ħ²/(2ma²) = 3.208 eV. The lower barrier band edge must lie at 0.65 eV, hence

ε_b = 0.65 + 2 × 3.208 = 7.067 eV,
x = −7.067/(2 × 3.208) = −1.101,
γ = 2.0²/(1.5 × 3.208) = 0.831.

With U₁₆ = 2141.0 and U₁₄ = 876.8,

F₁₆ = 2141.0 + 0.831² × 876.8 ≈ 2747,
T = 4 × 0.831²/(4 × 0.831² + 2747²) ≈ 3.66 × 10⁻⁷.

A direct solution of the site equations gives the same 3.66 × 10⁻⁷. With both spins, the one-channel conductance (2e²/h)T is 2.84 × 10⁻¹¹ S at zero temperature.

The decay per site is κa = arcosh 1.1013 = 0.446, so κ = 1.79 nm⁻¹ and 2κ = 3.57 nm⁻¹. Each nanometre costs 1.55 decades of transmission. The slope of −ln T between N = 15 and 16, taken from the site equations, is also 3.57 nm⁻¹.

The prefactor is P = 0.585. At N = 1 the law P e^{−2κNa} gives 0.240, while T = 0.363. At N = 4 it gives 0.01646 against 0.01699, a shortfall of about 3% of T; at N = 8 the shortfall is about 0.1%.

Halving the spacing at fixed mass and barrier raises κ by 0.011 nm⁻¹, or 0.6%. The continuum value is 1.80 nm⁻¹. Over 4 nm, the exponential factor of the 0.25 nm lattice is 13% larger than the continuum one. The prefactor is far more sensitive. If t and t_c are also kept fixed, halving the spacing lowers γ from 0.831 to 0.208 and T about 30-fold, to 1.2 × 10⁻⁸. The values of T and of the conductance therefore belong to this choice of spacing and hoppings, whereas κ is nearly independent of it.

**(h) How far can these numbers be carried over to a real contact?**

An ordinary silicide contact has one metal electrode on doped silicon, and band bending makes its barrier vary with depth. The sites are then not identical, and the formula does not apply as it stands. The example describes an undoped layer between two electrodes. Within that geometry, the neglected effects can be sized as follows.

Apart from the choice of spacing and hoppings, which sets the prefactor, the valence band can have a large influence. Measure energy from the conduction edge and couple that band to a valence band a gap E_g below, with matrix element Ck. The two-band determinant gives E(E + E_g) = C²k². Near the edge E ≈ C²k²/E_g, so C² = ħ²E_g/(2m). In the gap, E = −δ and k = iκ, hence

κ = (√(2mδ)/ħ) √(1 − δ/E_g).

With a gap of 1.1 eV, roughly the indirect gap of silicon, κ falls to 1.15 nm⁻¹ and the exponential factor rises 180-fold above its one-band continuum value. With 4 eV, a rough size for vertical transitions, the rise is 3.4-fold. This simple formula does not settle which gap governs silicon, and the two estimates differ about 53-fold, so the absolute transmission of the one-band model should not be relied on. The estimate also treats only the light conduction valley. In a local-pseudopotential complex band structure of silicon along a cube axis, without spin–orbit coupling, that valley has κ ≈ 1.7 nm⁻¹ at this energy, near the 4 eV estimate. Evanescent states that continue the valence band at zero transverse momentum decay more slowly, with κ ≈ 1.3 nm⁻¹. The slowest-decaying channel of a real layer is therefore absent from the model.

The image force lowers the barrier by 0.021 eV at mid-layer and by 0.25 eV at the first site. This assumes ideal metal planes half a spacing outside the end sites and a relative permittivity of 11.7. Solving the site equations with these lowered energies raises T by a factor of 1.6, or 1.7 with half the spacing and the same metal planes.

Silicon also has valleys with a heavy mass, roughly 0.92 electron masses, along the transport direction. At the same barrier, thickness, lead and end-bond hoppings, their T is 6 × 10⁻⁷ of the light-mass value on the 0.25 nm lattice. This ratio depends on the spacing: with the same lead and end-bond hoppings it is 1.6 × 10⁻⁶ at half the spacing and about 3 × 10⁻⁶ at one eighth, because the change in γ outweighs the faster decay. For transport along a cube axis the light-mass valleys lie at nonzero transverse momentum. The one-channel model assumes that the electrodes supply matching states.

At 300 K, averaging the one-band T(E) over the thermal window raises the light-mass conductance by 11% on the 0.25 nm lattice and by 12% at half the spacing. A valence band would alter this correction, because κ then varies differently with energy. Electron flow over the barrier carries only 5 × 10⁻⁷ of the conductance, or 3 × 10⁻⁶ at half the spacing with the same lead and end-bond hoppings, so the light-mass channel conducts by tunnelling. The heavy-mass channel does not: on the 0.25 nm lattice about 70% of its 300 K conductance passes over the barrier, but its total is still only about 3 × 10⁻⁶ of the light-mass value. Hole flow is not included. A bias of 0.1 V, dropped uniformly across the layer, raises the zero-temperature current 4% above linear response. The field is 0.25 MV/cm, close to the rough bulk breakdown field of silicon, 0.3 MV/cm. The bias supplies at most 0.1 eV, however, which is 9% of the smaller gap and too little for a carrier starting near the Fermi level to create an electron–hole pair.

Interface states, phonons, charge self-consistency and the sum over transverse momenta are not included. The result is therefore a one-channel model value and does not predict a contact resistance. The numerical output lists the main values for the 0.25 nm lattice.

Table of computed values

```
site spacing: 0.25 nm; sites: 16; thickness: 4.00 nm
barrier above Fermi level (rough): 0.65 eV
light mass (rough): 0.19 electron masses
lead hopping t: 1.50 eV; end-bond hopping tc: 2.00 eV
barrier hopping tb: 3.2084 eV
barrier site energy from Fermi level: 7.0668 eV
lead phase per site ka: 1.5708 rad
x: -1.101296 (no unit); gamma: 0.83115 (no unit)
U_16(x): 2140.979 (no unit)
U_15(x): -1370.088 (no unit)
U_14(x): 876.767 (no unit)
F_16: 2746.659 (no unit)
transmission, Chebyshev formula: 3.66277e-07 (no unit)
transmission, site equations: 3.66277e-07 (no unit)
kappa*a: 0.44639 (no unit); prefactor P: 0.58539 (no unit)
N=1: T 3.6288e-01, P*exp(-2*kappa*N*a) 2.3973e-01 (no unit)
N=2: T 1.1811e-01, P*exp(-2*kappa*N*a) 9.8173e-02 (no unit)
N=4: T 1.6994e-02, P*exp(-2*kappa*N*a) 1.6464e-02 (no unit)
N=8: T 4.6346e-04, P*exp(-2*kappa*N*a) 4.6305e-04 (no unit)
N=12: T 1.3024e-05, P*exp(-2*kappa*N*a) 1.3023e-05 (no unit)
N=16: T 3.6628e-07, P*exp(-2*kappa*N*a) 3.6628e-07 (no unit)
amplitude decay constant kappa: 1.78555 1/nm
transmission decay constant 2*kappa: 3.57110 1/nm
slope of -ln T from N=15 to 16: 3.57111 1/nm
decades of transmission lost: 1.5509 per nm
kappa with spacing halved: 1.79663 1/nm
shift of kappa on halving: 0.01108 1/nm
continuum kappa: 1.80041 1/nm
exp(2*(kappa_cont-kappa)*d): 1.1262 (no unit)
one-channel conductance with spin, 0 K: 2.8379e-11 S
relative permittivity (rough): 11.7 (no unit)
image lowering, first site: 0.2462 eV; mid-layer: 0.0213 eV
T with image force / T: 1.626 (no unit)
heavy mass (rough): 0.92 electron masses; kappa: 3.8155 1/nm
T heavy / T light: 6.136e-07 (no unit)
two-band, gap 1.1 eV (rough): kappa 1.1515 1/nm, T factor 179.63
two-band, gap 4.0 eV (rough): kappa 1.6476 1/nm, T factor 3.39
temperature: 300 K; thermal energy: 0.02585 eV
conductance at 300 K / at 0 K: 1.1061 (no unit)
over-barrier share at 300 K: 5.253e-07 (no unit)
bias: 0.10 V; field in layer: 0.250 MV/cm
0 K current at this bias / linear response: 1.0385 (no unit)
energy gained from bias / smaller gap: 0.091 (no unit)
```
